# Discrete Berry phase of spinors along x, y and z: verification in Python

```python
# Result under test: for spin-1/2 states pointing along x, y, z, the discrete
# Berry phase  gamma = -Im ln( <x|y><y|z><z|x> )  equals -pi/4, which is minus
# half the solid angle Omega = pi/2 of the octant with corners x, y, z.
# Symbols: n = unit vector, |n> = eigenvector of n.sigma with eigenvalue +1,
# sigma = Pauli matrices, theta and phi = polar and azimuthal angles of n.
# All quantities are dimensionless; angles are in radians unless labelled.
import numpy as np
from scipy.integrate import dblquad, quad

sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
rng = np.random.default_rng(7)
ex, ey, ez = np.eye(3)


def unit(v):
    v = np.asarray(v, dtype=float)
    return v / np.linalg.norm(v)


def spin_state(n, up=True):
    """Eigenvector of n.sigma by diagonalization, with a random phase."""
    vectors = np.linalg.eigh(np.einsum("i,ijk->jk", n, sigma))[1]
    return vectors[:, 1 if up else 0] * np.exp(2j * np.pi * rng.random())


def cyclic_product(states):
    product = 1.0 + 0.0j
    for k, state in enumerate(states):
        product *= np.vdot(state, states[(k + 1) % len(states)])
    return product


def berry_phase(states):
    return -np.angle(cyclic_product(states))


def phase_of_directions(directions, up=True):
    return berry_phase([spin_state(n, up) for n in directions])


def solid_angle(a, b, c):
    """Signed solid angle: flux of r/|r|^3 through the flat triangle abc."""
    normal = np.cross(b - a, c - a)

    def flux(v, u):
        r = a + u * (b - a) + v * (c - a)
        return np.dot(r, normal) / np.linalg.norm(r) ** 3

    return dblquad(flux, 0, 1, 0, lambda u: 1 - u,
                   epsabs=1e-9, epsrel=1e-9)[0]


def arc_points(a, b, count):
    """Points on the great-circle arc from a towards b, b excluded."""
    w = np.arccos(np.dot(a, b))
    return [(np.sin((1 - t) * w) * a + np.sin(t * w) * b) / np.sin(w)
            for t in np.arange(count) / count]


# Explicit spinors, checked against the eigenvalue equation
z_up = np.array([1, 0], dtype=complex)
x_up = np.array([1, 1], dtype=complex) / np.sqrt(2)
y_up = np.array([1, 1j], dtype=complex) / np.sqrt(2)
for matrix, state in zip(sigma, (x_up, y_up, z_up)):
    assert np.allclose(matrix @ state, state, atol=1e-14)
    assert abs(np.vdot(state, state) - 1) < 1e-14

# Overlaps, product and phase
xy, yz, zx = np.vdot(x_up, y_up), np.vdot(y_up, z_up), np.vdot(z_up, x_up)
product = xy * yz * zx
gamma = -np.angle(product)
assert abs(xy - (1 + 1j) / 2) < 1e-14
assert abs(product - (1 + 1j) / 4) < 1e-14
assert abs(gamma + np.pi / 4) < 1e-13

# Independence of the phases of the states, using diagonalized spinors
gauge_runs = [phase_of_directions([ex, ey, ez]) for _ in range(20)]
gauge_spread = max(abs(g - gamma) for g in gauge_runs)
assert gauge_spread < 1e-12

# Octant solid angle by quadrature, and the half-angle relation
omega = solid_angle(ex, ey, ez)
assert abs(omega - np.pi / 2) < 1e-7
assert abs(gamma + omega / 2) < 1e-7

# Reversed order and spin-down states both change the sign
gamma_reversed = phase_of_directions([ex, ez, ey])
gamma_down = phase_of_directions([ex, ey, ez], up=False)
assert abs(gamma_reversed - np.pi / 4) < 1e-12
assert abs(gamma_down - np.pi / 4) < 1e-12

# A triangle without symmetry: trace formula and half-angle relation
a, b, c = unit([1, 0.2, 0.1]), unit([-0.3, 1, 0.4]), unit([0.1, -0.2, 1])
general_product = cyclic_product([spin_state(n) for n in (a, b, c)])
trace_formula = (1 + a @ b + b @ c + c @ a
                 + 1j * np.dot(a, np.cross(b, c))) / 4
general_gamma = -np.angle(general_product)
general_omega = solid_angle(a, b, c)
assert abs(general_product - trace_formula) < 1e-12
assert abs(general_gamma + general_omega / 2) < 1e-7


# Continuous phase: integral of i<u|du> along each edge, numerical derivative
def smooth_state(theta, phi):
    return np.array([np.cos(theta / 2), np.exp(1j * phi) * np.sin(theta / 2)])


def edge_integral(start, end):
    start, end = np.array(start), np.array(end)
    h = 1e-5

    def connection(t):
        def state(s):
            return smooth_state(*(start + s * (end - start)))
        derivative = (state(t + h) - state(t - h)) / (2 * h)
        return (1j * np.vdot(state(t), derivative)).real

    return quad(connection, 0, 1, epsabs=1e-8, epsrel=1e-8)[0]


q = np.pi / 2
edge_xy = edge_integral((q, 0), (q, q))
edge_yz = edge_integral((q, q), (0, q))
edge_zx = edge_integral((0, 0), (q, 0))
assert abs(edge_xy + np.pi / 4) < 1e-7
assert abs(edge_yz) < 1e-7 and abs(edge_zx) < 1e-7
assert abs(edge_xy + edge_yz + edge_zx - gamma) < 1e-7
# The connection itself at a general latitude, for a quarter turn in phi
latitude = 1.1
assert abs(edge_integral((latitude, 0), (latitude, q))
           + (1 - np.cos(latitude)) * q / 2) < 1e-7

# Points inserted on the great-circle edges leave the phase unchanged
refined = {}
for count in (2, 10, 100):
    loop = (arc_points(ex, ey, count) + arc_points(ey, ez, count)
            + arc_points(ez, ex, count))
    refined[count] = phase_of_directions(loop)
    assert abs(refined[count] - gamma) < 1e-10

# Three points on one arc give a real positive product of three cosines
alpha, beta = 0.5, 1.3
on_arc = [np.array([np.cos(t), np.sin(t), 0]) for t in (0, alpha, alpha + beta)]
arc_product = cyclic_product([spin_state(n) for n in on_arc])
cosines = np.cos(alpha / 2) * np.cos(beta / 2) * np.cos((alpha + beta) / 2)
assert abs(arc_product - cosines) < 1e-12 and cosines > 0

# A point inserted off the great circle changes the area and the phase
m = unit([1, 1, 1])
gamma_off = phase_of_directions([ex, m, ey, ez])
omega_off = solid_angle(m, ey, ez) + solid_angle(m, ez, ex)
assert abs(omega_off - np.pi / 3) < 1e-7
assert abs(gamma_off + omega_off / 2) < 1e-7
assert abs(gamma_off - gamma) > 0.1


def show(label, value, unit_name):
    print(f"{label}: {value:.6f} {unit_name}")


def show_complex(label, value):
    print(f"{label}: {value.real:.6f} {value.imag:+.6f} i (dimensionless)")


show_complex("overlap <x|y>", xy)
show_complex("overlap <y|z>", yz)
show_complex("overlap <z|x>", zx)
show_complex("cyclic product", product)
show("modulus of cyclic product", abs(product), "(dimensionless)")
show("argument of cyclic product", np.angle(product), "rad")
show("discrete Berry phase", gamma, "rad")
show("discrete Berry phase", np.degrees(gamma), "degrees")
show("octant solid angle by quadrature", omega, "sr")
show("half the octant solid angle", omega / 2, "rad")
print(f"largest change under 20 random phase choices: {gauge_spread:.1e} rad")
show("phase, reversed order x z y", gamma_reversed, "rad")
show("phase, spin-down states", gamma_down, "rad")
show("edge integral x to y", edge_xy, "rad")
show("edge integral y to z", abs(edge_yz), "rad (magnitude)")
show("edge integral z to x", abs(edge_zx), "rad (magnitude)")
for count, value in refined.items():
    show(f"phase with {count} segments per edge", value, "rad")
show("general triangle, phase", general_gamma, "rad")
show("general triangle, solid angle", general_omega, "sr")
show("arc test, first partial angle", alpha, "rad")
show("arc test, second partial angle", beta, "rad")
show("arc test, real part of product", arc_product.real, "(dimensionless)")
show("off-arc point inserted, phase", gamma_off, "rad")
show("off-arc point inserted, solid angle", omega_off, "sr")
print("no test failed")
```

Running it gives:

```
overlap <x|y>: 0.500000 +0.500000 i (dimensionless)
overlap <y|z>: 0.707107 +0.000000 i (dimensionless)
overlap <z|x>: 0.707107 +0.000000 i (dimensionless)
cyclic product: 0.250000 +0.250000 i (dimensionless)
modulus of cyclic product: 0.353553 (dimensionless)
argument of cyclic product: 0.785398 rad
discrete Berry phase: -0.785398 rad
discrete Berry phase: -45.000000 degrees
octant solid angle by quadrature: 1.570796 sr
half the octant solid angle: 0.785398 rad
largest change under 20 random phase choices: 2.2e-16 rad
phase, reversed order x z y: 0.785398 rad
phase, spin-down states: 0.785398 rad
edge integral x to y: -0.785398 rad
edge integral y to z: 0.000000 rad (magnitude)
edge integral z to x: 0.000000 rad (magnitude)
phase with 2 segments per edge: -0.785398 rad
phase with 10 segments per edge: -0.785398 rad
phase with 100 segments per edge: -0.785398 rad
general triangle, phase: -0.662800 rad
general triangle, solid angle: 1.325600 sr
arc test, first partial angle: 0.500000 rad
arc test, second partial angle: 1.300000 rad
arc test, real part of product: 0.479470 (dimensionless)
off-arc point inserted, phase: -0.523599 rad
off-arc point inserted, solid angle: 1.047198 sr
no test failed
```
